# Does a good Simmons fit rule out a pinhole?

**Question.** I have a ferromagnet/aluminium-oxide/ferromagnet junction. Its current-voltage curve is clearly nonlinear, and the Simmons formula fits it very well with a sensible thickness and height. But the resistance rises a few per cent between 10 K and 300 K, as in a metal. Doesn't the fit show that the barrier has no metallic short? And if there is a short, why does the current still look like tunneling?

**Answer.** The fit does not show that. An ohmic short adds a straight line to the current, and a different, pinhole-free barrier can absorb that line. The resistance can then follow the short's temperature dependence, though only if the short carries enough current and its own resistance changes enough.

**The barrier alone**

Let $G=I/V$. Energies are in eV, so the bias $V$ in volts has the same numerical value as the energy it supplies. I assume identical electrodes, the free-electron mass, a barrier thickness $d$ and mean height $\phi$ that don't change with temperature, and $V<\phi$. The tunnel conductance $G_t$ is the average over the parallel and antiparallel magnetic states. In the Julliere product model these are $G_t(1\pm P^2)$, so the polarization $P$ cancels from the average.

With the emitter Fermi level at zero, the mean barrier seen at bias $V$ is $\phi-V/2$. Replacing the tilted barrier by a flat one of this mean height, the WKB transmission at normal energy $E$ is

$$D=e^{-A\sqrt{\phi-V/2-E}},\qquad A=\frac{2d\sqrt{2m}}{\hbar}.$$

At zero temperature, the transverse states that can send a net current number in proportion to $(-E)_+-(-V-E)_+$, where $(x)_+$ is $x$ if positive and zero otherwise. Put $\varepsilon=-E$ in the first term and $\varepsilon=-V-E$ in the second, and extend the deep band bottom to $-\infty$:

$$I=C\left[K(\phi-\tfrac V2)-K(\phi+\tfrac V2)\right],\qquad K(\phi)=\int_0^\infty\varepsilon\,e^{-A\sqrt{\phi+\varepsilon}}\,d\varepsilon .$$

$C$ is proportional to the area and independent of $d$ and $\phi$. Substitute $\sqrt{\phi+\varepsilon}=\sqrt\phi+t$, so that $\varepsilon=2\sqrt\phi\,t+t^2$ and $d\varepsilon=2(\sqrt\phi+t)\,dt$. With $z=A\sqrt\phi$,

$$K=e^{-z}\int_0^\infty(4\phi t+6\sqrt\phi\,t^2+2t^3)e^{-At}dt=\frac{4\phi}{A^2}\left(1+\frac3z+\frac3{z^2}\right)e^{-z}.$$

Keeping only the 1 in the bracket gives the usual Simmons formula.

For small bias we need derivatives. Writing $w=\phi+\varepsilon$ gives $K=\int_\phi^\infty(w-\phi)e^{-A\sqrt w}dw$, hence

$$-K'=Q=\int_\phi^\infty e^{-A\sqrt w}dw=\frac{2(z+1)}{A^2}e^{-z},\qquad Q'=-e^{-z},\qquad Q''=\frac{A}{2\sqrt\phi}e^{-z}.$$

In the difference of the two $K$'s the even powers of $V$ cancel, leaving $-K'V-K'''V^3/24=QV+Q''V^3/24$. Therefore

$$G_t(V)=G_t(0)(1+\gamma V^2),\qquad \gamma=\frac q{24},\qquad q=\frac{Q''}{Q}=\frac{A^4}{4z(z+1)}.$$

Temperature brings in the same $q$. A thermal Fermi function is an average of sharp steps displaced by $\eta$, with $\langle\eta\rangle=0$ and $\langle\eta^2\rangle=\pi^2(kT)^2/3$. Raising both Fermi levels by $\eta$ replaces $\phi$ by $\phi-\eta$, so $\langle Q(\phi-\eta)\rangle=Q+\tfrac12Q''\langle\eta^2\rangle$ and

$$\frac{G_t(T)}{G_t(0)}=1+\frac{\pi^2}{6}q(kT)^2=1+4\pi^2\gamma(kT)^2$$

to leading order. A clean barrier's curvature thus predicts how much its resistance should fall on warming. The relation is derived for the mean-barrier form. Keeping the tilt in the WKB exponent raises $\gamma$ by about 6% in the junction below and leaves the thermal rise unchanged, so the prediction is good to about that fraction.

**Why the fit cannot see the short**

Add an ohmic conductance $G_s$ carrying a share $f=G_s/(G_t+G_s)$ of the zero-bias current. The total is $G=G_t/(1-f)$, and its relative curvature is $(1-f)\gamma$. The nonlinear current is untouched, but it sits on a larger linear one.

Is there a clean barrier with this conductance and curvature? Call its parameters $A',z',\phi'$, and let $q'=(1-f)q$. The curvature formula gives $A'^2=2\sqrt{z'(z'+1)q'}$. Inserting this in $G=2C(z'+1)e^{-z'}/A'^2$ yields

$$G\sqrt{q'}=C\sqrt{\frac{z'+1}{z'}}\;e^{-z'} .$$

The right side falls steadily from infinity to zero as $z'$ grows, so for any $f<1$ there is one and only one solution. These two numbers can therefore always be matched by a clean barrier, though not always by a believable one. In the junction worked out below, a 90% share would require a barrier 0.65 nm thick and 4.4 eV high. When the fitted thickness and height are plausible, only higher powers of $V$ could reveal the short within a single current-voltage curve.

The left side equals $G_t\sqrt q/\sqrt{1-f}$, which is larger than without the short, so $z'<z$. Then $A'^4=4z'(z'+1)q'$ is smaller too: the fitted barrier is thinner. For its height,

$$\phi'=\frac{z'^2}{A'^2}=\frac{z'^{3/2}}{2\sqrt{(z'+1)q'}}\propto z'e^{-z'},$$

where the last step eliminates $1/\sqrt{q'}\propto1/\sqrt{1-f}\propto\sqrt{(z'+1)/z'}\,e^{-z'}$ at fixed $G_t$ and $q$. Since $z'e^{-z'}$ rises as $z'$ falls towards 1, the fitted barrier is also taller as long as $z'>1$.

**When the resistance changes direction**

The total resistance is higher hot than cold precisely when the short loses more conductance than the barrier gains:

$$G_s^{c}-G_s^{h}>G_t^{h}-G_t^{c}.$$

Define $\sigma=R_s^h/R_s^c-1$ and $\tau=1-G_t^c/G_t^h$. The inequality becomes $G_s^h\sigma>G_t^h\tau$. Dividing by the total hot conductance gives $f\sigma>(1-f)\tau$, or

$$f>\frac{\tau}{\tau+\sigma},$$

with $f$ taken hot. If $\sigma=0$, no share $f<1$ suffices.

That limit matters for small pinholes. Let the radius be $a$, the resistivity $\rho$ and the mean free path $l$. If electrons fly through freely, the conductance is $e^2Nv\,\pi a^2/4$, where $N$ is the density of states, $v$ the Fermi speed, and $1/4$ the average of $\cos\theta$ over forward directions, counted in the full sphere. The Drude conductivity is $1/\rho=e^2Nvl/3$, so this part of the resistance is $4\rho l/(3\pi a^2)$. It doesn't depend on temperature, because $\rho l$ doesn't.

For diffusive flow, a disc at constant potential passes current density $I/(2\pi a\sqrt{a^2-r^2})$. A point source in a half-space gives potential $\rho I/(2\pi r)$, so the potential at the disc's centre is

$$\frac{\rho}{2\pi}\int_0^a\frac{I}{2\pi a\sqrt{a^2-r^2}}\frac{2\pi r\,dr}{r}=\frac{\rho I}{4a}.$$

Numerical integration gives the same value at $r/a=0.3$, 0.6 and 0.9. Two sides give $\rho/(2a)$. Adding the two limits is an interpolation. It leaves out the short neck of metal inside the oxide:

$$R_s(T)=\frac{4\rho l}{3\pi a^2}+\frac{\rho(T)}{2a}.$$

**A worked junction**

Take $d=1.2$ nm, $\phi=1.5$ eV, an area of 30 µm × 30 µm, and one pinhole with $a=2$ nm. Let $\rho l=10^{-15}$ Ω m², with $\rho$ rising from 12 to 20 µΩ cm between 10 K and 300 K. Then $z=15.06$ and $\gamma=0.98$ V⁻².

- Barrier: $G_t$ rises from 8.924 to 9.161 mS.
- Short: $R_s$ rises from $106.1+30.0=136.1$ Ω to $106.1+50.0=156.1$ Ω, so $G_s$ falls from 7.347 to 6.406 mS.

The short loses 0.941 mS and the barrier gains 0.237 mS. The total resistance rises from 61.46 to 64.24 Ω, or by 4.5%; without the short it would fall by 2.6%. The hot share is $6.406/15.567=41\%$. The threshold, with $\tau=0.0259$ and $\sigma=156.1/136.1-1=0.147$, is 15%.

I computed the 300 K current from the transmission integral at 30 biases up to 0.3 V and fitted the ordinary Simmons formula:

- Without the short: 1.20 nm and 1.44 eV. The height misses 1.5 eV mainly because the formula omits the bracket in $K$, which is about 1.2 here.
- With the short: 1.05 nm and 1.83 eV, with an rms misfit of 0.006% of the current. A straight line misses by 1.6%, so the nonlinearity is easily measured.

Noise of 0.1% would bury the 0.006% misfit, though not the nonlinearity. But the fitted barrier predicts a resistance fall of 1.6% on warming, where the junction shows a rise of 4.5%. This contradiction, not the quality of the fit, exposes the short.

The reverse inference fails too. Below a radius of about 1.17 nm the resistance falls on warming, although at that radius the short still carries 21.5% of the current. A falling resistance is no certificate either.

**Self-heating can spoil the disguise**

At 0.3 V the short dissipates $0.3^2/156.1=0.58$ mW. Suppose electrons and lattice share a local temperature inside the contact. This is an extreme case: it needs a mean free path short against the radius, whereas here $l=5$ nm exceeds $a=2$ nm. With thermal conductivity $\kappa=LT/\rho$ ($L$ is the Lorenz number) and $T$ a function of the local potential $u$, heat balance reads $d(LT\,dT/du)/du=-1$. With both electrodes at $T_0$, this gives

$$T^2=T_0^2+\frac{V^2/4-u^2}{L}.$$

At 0.3 V the rise, averaged over $u$, is 518 K. If $\rho$ keeps growing with temperature at the same rate as between 10 K and 300 K, and this average rise is used to estimate the short's resistance, the total $I/V$ would be roughly 2% lower at 0.3 V than at zero bias, instead of 5.4% higher as with a cold lattice. The tunnel-like curvature would be lost. This estimate puts the whole bias into the heating law; if only the voltage across the diffusive term of $R_s$ heats the contact, $I/V$ still rises by 3.7%.

If electrons instead release their energy over $\Lambda=20$ nm, a rough assumed length, half the power $p$ enters each side. For electrodes much thicker than $\Lambda$, and electrons that diffuse away so that the heat source falls off as $e^{-r/\Lambda}/r$, the rise at the contact is $(p/2)/(2\pi\kappa\Lambda)=63$ K. Then $I/V$ still rises by 4.3%, and the Simmons fit remains good (0.012%), now with 0.99 nm and 2.07 eV. The numbers depend on the release profile: for electrons flying straight out and losing energy exponentially over $\Lambda$, the rise is about 170 K, $I/V$ gains 2.5%, and the fit (0.03%) gives 0.87 nm and 2.8 eV. In this example, then, the disguise survives if the electrons release their energy well outside the contact, but not if the whole power heats the contact itself. Both estimates assume that the pinhole keeps its shape. At 0.3 V it carries about $1.5\times10^{10}$ A/cm², and a real one may grow or fail.

**Beside your real junction**

The thickness, height and resistivities are rough values for CoFe/aluminium-oxide/CoFe test junctions. The resistance-area product, about 98 kΩ µm² without the short, is far above that of memory cells. In a cell 100 nm wide with this same barrier, a 2 nm short would carry nearly all the current and leave almost no curvature.

Real devices break the fixed-barrier assumption. Extra hopping conduction that grows on warming to 7.7% of $G_t$, or a barrier lowered by 16 meV, would cancel the metallic rise in this example. Polarization loss acts the other way: if $P$ falls from 0.40 to 0.34, the *parallel-state* resistance of a clean junction rises by 1.3%. So average the two states' conductances before judging. In a two-terminal measurement, lead resistance can also mimic a metal. Four contacts on crossed strips remove most of it. For a uniform junction between two equal strips, what remains lowers the apparent resistance by about a third of the sheet resistance. That is 0.1 Ω for leads of 0.3 Ω per square, which must be thick and well-conducting, but about 3 Ω for a 20 nm CoFe film alone, with its 10 Ω per square. Weakening the diffusive term of $R_s$ by 30% still leaves a rise of 3.3%. Adding a diffusive resistance $\rho d/(\pi a^2)$ for the neck inside the oxide to the original $R_s$ would make the rise 5.6%.

For your junction, then, a rise of a few per cent in the spin-averaged resistance, with leads excluded, contradicts a single clean barrier of fixed height and thickness. It makes a short a strong suspect, but doesn't by itself prove one. The remaining values are in the numerical output below.

## Table of computed values

```
Input barrier: d = 1.2 nm, phi = 1.5 eV; side = 30 um
Input temperatures: 10 K and 300 K; max bias 0.3 V
Input rho cold, hot: 12, 20 uOhm cm
Input rho*l = 1.0e-15 Ohm m^2; pinhole radius 2.0 nm
Mean free path at 300 K = 5.0 nm
A = 12.296 eV^-1/2; z = 15.059; q = 23.63 eV^-2
Curvature gamma: formula 0.9845, quadrature 0.9839 V^-2
Thermal rise of G_t at 300 K, quadrature = 2.66 %
Same from curvature = 2.60 %
G_t cold, hot = 8.924, 9.161 mS
Short: ballistic part = 106.1 Ohm
Short: diffusive part cold, hot = 30.0, 50.0 Ohm
R_s cold, hot = 136.1, 156.1 Ohm
G_s cold, hot = 7.347, 6.406 mS
Share of short at 300 K = 41.2 %
Total R cold, hot = 61.46, 64.24 Ohm
R change 10 to 300 K, clean = -2.59 %
R change 10 to 300 K, shorted = +4.52 %
Simmons fit, clean: d = 1.202 nm, phi = 1.444 eV, rms = 0.0001 %
Simmons fit, shorted: d = 1.047 nm, phi = 1.833 eV, rms = 0.0060 %
Simmons fit, shorted, spread heating: d = 0.993 nm, phi = 2.069 eV, rms = 0.0116 %
Straight-line fit, shorted: rms = 1.618 %
R change predicted by shorted fit = -1.61 %
Crossover radius = 1.166 nm; share = 21.5 %
At crossover: tau = 0.0259, sigma = 0.0943
I/V change to 0.3 V, cold lattice = +5.44 %
I/V change, spread heating = +4.33 %
I/V change, local equilibrium = -2.22 %
Mean heating: spread 63 K, local 518 K
Input energy relaxation length = 20 nm
Thermal conductivity used = 36.6 W/(m K)
Tunnel I/V gain at 0.3 V: mean barrier 9.25 %, tilted 9.85 %
Field at 0.3 V = 2.50 MV/cm
Image lowering at centre = 0.277 eV (permittivity 3.0)
Thickness if mass is 0.4 m_e = 1.90 nm
Neck resistance left out = 19.1 Ohm
Lead sheet resistance = 0.3 Ohm = 0.47 % of R
R change with diffusive part times 0.7 = +3.34 %
Hopping that would hide short = 7.7 % of G_t
Barrier drop on warming that would hide short = 15.6 meV
Input polarization cold, hot = 0.40, 0.34
Clean parallel-state R change = +1.29 %
TMR at 300 K: clean 26.1 %, shorted 14.6 %
```
